Dear Clara,

A lifetime in your heavily doped n-type silicon can shorten with doping even at a fixed trap density, because a carrier entering a trap may hand its energy to another carrier. Below I derive the recombination rate with these trap-assisted Auger processes included, and then the lifetime it gives between the Shockley--Read--Hall (SRH) and band Auger regimes.

\textbf{Premises.} The sample is uniform and holds $N_t$ traps per volume, each with one level and two charge states. A fraction $f$ of them is occupied by an electron. The electron and hole densities are $n$ and $p$, and a subscript 0 marks equilibrium. Both bands obey Boltzmann statistics, and the carriers within each band, the lattice and the thermal radiation share the temperature $T$. The rate coefficients then depend on $T$ alone; I take them to be independent of doping.

\textbf{Capture.} An electron can enter an empty trap in three ways. The energy goes to phonons or photons (coefficient $B_n$), to a second electron ($T_1$), or to a hole ($T_2$). Likewise a hole can be captured by an occupied trap with the energy going to phonons or photons ($B_p$), to an electron ($T_3$), or to a second hole ($T_4$). Each rate is proportional to the densities of its participants, so the capture rates per volume are
\begin{equation}
R_n=N_t(1-f)\,n\,(B_n+T_1n+T_2p),\qquad
R_p=N_t f\,p\,(B_p+T_3n+T_4p).
\label{capture}
\end{equation}

\textbf{Emission.} Each process has an inverse. For $B_n$ and $B_p$ it is thermal or optical emission. For the four Auger processes it is impact ionisation: an energetic carrier gives up its energy and either lifts a trapped electron into the conduction band (inverse of $T_1$, $T_2$) or lifts a valence electron into an empty trap, which emits a hole (inverse of $T_3$, $T_4$). With unknown coefficients $e_n$, $g_1,\dots,g_4$ and $e_p$, the emission rates are
\begin{equation}
G_n=N_t f\,(e_n+g_1n+g_2p),\qquad
G_p=N_t(1-f)\,(e_p+g_3n+g_4p).
\label{emission}
\end{equation}

Detailed balance requires each process to cancel its own inverse in equilibrium. For the three electron processes this reads
\begin{equation}
\begin{aligned}
B_nn_0(1-f_0)&=e_nf_0,\\
T_1n_0^2(1-f_0)&=g_1n_0f_0,\\
T_2n_0p_0(1-f_0)&=g_2p_0f_0 .
\end{aligned}
\end{equation}
The same combination of equilibrium quantities appears in all three, so
\begin{equation}
e_n=B_nn_1,\quad g_1=T_1n_1,\quad g_2=T_2n_1,\qquad
n_1=\frac{n_0(1-f_0)}{f_0}.
\end{equation}
The hole processes give, in the same way,
\begin{equation}
e_p=B_pp_1,\quad g_3=T_3p_1,\quad g_4=T_4p_1,\qquad
p_1=\frac{p_0f_0}{1-f_0}.
\end{equation}
Multiplying the two definitions gives $n_1p_1=n_0p_0=n_i^2$, where $n_i$ is the intrinsic density.

To see that $n_1$ and $p_1$ do not depend on doping, let $E_t$ be the effective trap level, with the ratio of state degeneracies absorbed in it. Then $f_0/(1-f_0)=\exp[(E_F-E_t)/k_BT]$. With $n_0=N_c\exp[-(E_c-E_F)/k_BT]$ and $p_0=N_v\exp[-(E_F-E_v)/k_BT]$, the Fermi level $E_F$ cancels:
\begin{equation}
n_1=N_c\,e^{-(E_c-E_t)/k_BT},\qquad
p_1=N_v\,e^{-(E_t-E_v)/k_BT}.
\label{n1p1}
\end{equation}
These are the usual SRH densities. The emission coefficients depend on $T$ alone, so their equilibrium values also serve under excitation.

\textbf{Steady state.} Define the density-dependent capture coefficients
\begin{equation}
c_n=B_n+T_1n+T_2p,\qquad c_p=B_p+T_3n+T_4p .
\label{coeff}
\end{equation}
The net capture rates, capture minus emission, become
\begin{equation}
U_n=N_tc_n\,[\,n(1-f)-n_1f\,],\qquad
U_p=N_tc_p\,[\,pf-p_1(1-f)\,].
\label{net}
\end{equation}
In steady state $f$ is constant, which requires $U_n=U_p=U$. Collecting the terms in $f$ gives
\begin{equation}
f=\frac{c_nn+c_pp_1}{D},\qquad
1-f=\frac{c_nn_1+c_pp}{D},\qquad
D=c_n(n+n_1)+c_p(p+p_1).
\label{occupation}
\end{equation}
Insert this in the bracket of $U_n$. The terms $c_nnn_1$ cancel:
\begin{equation}
n(1-f)-n_1f=\frac{n(c_nn_1+c_pp)-n_1(c_nn+c_pp_1)}{D}
=\frac{c_p(np-n_1p_1)}{D}.
\end{equation}
Hence
\begin{equation}
U=\frac{N_t\,c_nc_p\,(np-n_i^2)}{c_n(n+n_1)+c_p(p+p_1)} .
\label{unified}
\end{equation}
This is the SRH form with unchanged $n_1$ and $p_1$. The trap Auger processes and their inverses enter through $c_n$ and $c_p$, and setting $T_1=\dots=T_4=0$ recovers the SRH rate.

\textbf{Low-injection lifetime.} Let $n=n_0+\Delta$ and $p=p_0+\Delta$. Equal excess densities follow from neutrality if the change in trapped charge is small compared with $\Delta$, which I take as a premise and check in the example. Then $np-n_i^2=\Delta(n_0+p_0+\Delta)$. To first order in $\Delta$ all other factors take their equilibrium values, and $\tau=\Delta/U$ becomes
\begin{equation}
\tau=\frac{1}{N_t(n_0+p_0)}
\left[\frac{n_0+n_1}{c_{p0}}+\frac{p_0+p_1}{c_{n0}}\right],
\label{lowinj}
\end{equation}
where $c_{n0}$ and $c_{p0}$ are the coefficients \eqref{coeff} at $n_0$, $p_0$.

For n$^+$ material I use three conditions: $n_0\gg n_1,p_0$; $c_{n0}n_0\gg c_{p0}(p_0+p_1)$; and $B_p+T_3n_0\gg T_4p_0$. The first term in the bracket then dominates, and
\begin{equation}
\tau_t=\frac{1}{N_t(B_p+T_3n_0)} .
\label{nplus}
\end{equation}
The traps are nearly full, so hole capture sets the pace, and in a fraction $T_3n_0/(B_p+T_3n_0)$ of the hole captures an electron takes up the energy.

At fixed $N_t$ the local power law is
\begin{equation}
-\frac{d\ln\tau_t}{d\ln n_0}=\frac{T_3n_0}{B_p+T_3n_0}.
\label{slope}
\end{equation}
It rises from 0 for $T_3n_0\ll B_p$ to 1 for $T_3n_0\gg B_p$. The lifetime therefore falls as $1/n_0$ once trap Auger capture dominates. If the trap density follows the doping, $N_t=\kappa n_0$ with constant $\kappa$, the exponent increases by 1, and in the same limit $\tau_t\propto1/n_0^2$.

\textbf{Adding band Auger recombination.} Take the band process in which an electron and a hole recombine and a second electron receives the energy. With its inverse, its net rate is $Cn(np-n_i^2)$. At low injection this is $Cn_0(n_0+p_0)\Delta$, or $Cn_0^2\Delta$ for $n_0\gg p_0$. I leave out the band process with a hole as the third carrier. The two net rates add, so
\begin{equation}
\frac1\tau=N_tB_p+N_tT_3n_0+Cn_0^2 .
\label{total}
\end{equation}
The middle term is the largest of the three for
\begin{equation}
\frac{B_p}{T_3}<n_0<\frac{N_tT_3}{C},
\label{window}
\end{equation}
a window that exists if $N_tT_3^2>B_pC$.

When $N_t=\kappa n_0$, equation \eqref{total} becomes
\begin{equation}
\frac1\tau=\kappa B_p\,n_0+(\kappa T_3+C)\,n_0^2 .
\label{scaled}
\end{equation}
A doping series at one value of $\kappa$ thus yields the sum $\kappa T_3+C$ but not its two parts. Samples with different $\kappa$ separate them.

\textbf{Illustration.} Consider silicon at 300 K with $n_0=$ 2 × 10¹⁸ cm$^{-3}$ and an excess density $\Delta=$ 10¹⁴ cm$^{-3}$. The gap is 1.12 eV (compiled value, Wing 2021), held fixed with doping. The remaining parameters define a model and are all assumed:
\begin{itemize}
\item $N_c=$ 3 × 10¹⁹ cm$^{-3}$, $N_v=$ 2 × 10¹⁹ cm$^{-3}$, and $E_c-E_t=$ 0.4 eV;
\item $N_t=$ 10¹⁴ cm$^{-3}$, $B_n=$ 2 × 10⁻⁸ cm$^3$/s, and $B_p=$ 10⁻⁸ cm$^3$/s;
\item $T_3=$ 2 × 10⁻²⁶ cm$^6$/s, and $T_1=T_2=T_4=$ 10⁻²⁶ cm$^6$/s;
\item $C=$ 3 × 10⁻³¹ cm$^6$/s.
\end{itemize}

Equation \eqref{n1p1} gives $n_1=$ 5.72 × 10¹² cm$^{-3}$ and $p_1=$ 1.61 × 10⁷ cm$^{-3}$, both less than a thousandth of $n_0$. By \eqref{occupation} the excitation removes 6.25 × 10⁹ cm$^{-3}$ electrons from the traps. This is less than a thousandth of $\Delta$, so the premise of equal excess densities holds.

With $B_p$ alone the trap lifetime would be 1000 ns. Equation \eqref{nplus} lowers it to 200 ns, and the full rate \eqref{unified} gives the same value to within one part in a thousand. Band Auger recombination brings the total lifetime to 161 ns. Trap Auger capture supplies 64.5 per cent of the total rate.

The window \eqref{window} runs from 5.00 × 10¹⁷ to 6.67 × 10¹⁸ cm$^{-3}$, inside your doping range of 10¹⁷ to 10¹⁹ cm$^{-3}$. If the traps instead scale with doping at the ratio of this sample, $\kappa=$ 5.00 × 10⁻⁵, the coefficient of $n_0^2$ in \eqref{scaled} is 1.30 × 10⁻³⁰ cm$^6$/s. Reading it as pure band Auger recombination would overstate $C$ by a factor of 4.33 in this model.

Yours,

Martin